# Chebyshev-Filtered Subspace Iteration for a One-Dimensional Lattice Hamiltonian: test program

```python
# Result under test: for a symmetric H, the Chebyshev filter T_m((H-c)/e), with
# c=(a+b)/2 and e=(b-a)/2, multiplies eigencomponents in [a,b] by at most 1 in
# modulus, and those below a by (-1)^m cosh(m*theta), where
# theta = 2*arcsinh(sqrt((a-lambda)/(b-a))).  Repeated filtering with
# Rayleigh-Ritz steps then converges to the lowest (occupied) eigenvectors.
# Symbols: a = cut, b = ceiling of the spectrum, m = degree, h = grid spacing,
# n_occ = occupied orbitals, k = columns in the subspace (occupied + buffer).
# Hartree atomic units throughout.
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
CELLS, CELL_LENGTH = 12, 6.0
V_EVEN, V_POLAR = 0.3, 0.1
N_OCC, BUFFER, DEGREE = CELLS, 5, 20
K = N_OCC + BUFFER
G = 2 * np.pi / CELL_LENGTH


def potential(h):
    n = int(round(CELLS * CELL_LENGTH / h))
    x = h * np.arange(n)
    return -V_EVEN * np.cos(G * x) + V_POLAR * np.sin(2 * G * x)


def dense_hamiltonian(v, h):
    n = len(v)
    mat = np.diag(v + 1 / h**2)
    for i in range(n):
        mat[i, (i + 1) % n] -= 0.5 / h**2
        mat[(i + 1) % n, i] -= 0.5 / h**2
    return mat


def apply_h(block, v, h):
    neighbours = np.roll(block, 1, axis=0) + np.roll(block, -1, axis=0)
    return (v[:, None] + 1 / h**2) * block - 0.5 * neighbours / h**2


def plain_filter(block, m, a, b, v, h):
    c, e = (a + b) / 2, (b - a) / 2
    old, new = block, (apply_h(block, v, h) - c * block) / e
    for _ in range(m - 1):
        old, new = new, 2 * (apply_h(new, v, h) - c * new) / e - old
    return new


def scaled_filter(block, m, a, b, a_low, v, h):
    c, e = (a + b) / 2, (b - a) / 2
    sigma1 = e / (a_low - c)
    sigma = sigma1
    old, new = block, sigma1 * (apply_h(block, v, h) - c * block) / e
    for _ in range(m - 1):
        sigma_next = 1 / (2 / sigma1 - sigma)
        following = (2 * sigma_next * (apply_h(new, v, h) - c * new) / e
                     - sigma * sigma_next * old)
        old, new, sigma = new, following, sigma_next
    return new


def theta(energy, a, b):
    return 2 * np.arcsinh(np.sqrt(np.maximum(a - energy, 0) / (b - a)))


def rayleigh_ritz(block, v, h):
    q, _ = np.linalg.qr(block)
    small = q.T @ apply_h(q, v, h)
    values, rotation = np.linalg.eigh((small + small.T) / 2)
    return values, q @ rotation


def filtered_iteration(start, m, b, v, h, tol, max_cycles):
    ritz, basis = rayleigh_ritz(start, v, h)
    history = []
    for _ in range(max_cycles):
        a = ritz[-1]
        basis = scaled_filter(basis, m, a, b, v.min(), v, h)
        ritz, basis = rayleigh_ritz(basis, v, h)
        occ = basis[:, :N_OCC]
        defect = apply_h(occ, v, h) - occ * ritz[:N_OCC]
        residual = np.linalg.norm(defect, axis=0).max()
        history.append((a, ritz[N_OCC - 1], residual))
        if residual < tol:
            break
    return ritz, basis, history


# ---- Reference spectrum and spectral bounds
h = 0.25
v = potential(h)
lam, U = np.linalg.eigh(dense_hamiltonian(v, h))
b = 2 / h**2 + v.max()
assert v.min() <= lam[0] and lam[-1] <= b
assert lam[K] - lam[K - 1] > 1e-4
a = (lam[K - 1] + lam[K]) / 2
homo = N_OCC - 1
th = theta(lam[homo], a, b)
gap = lam[N_OCC] - lam[homo]
print(f"cells {CELLS}, cell length {CELL_LENGTH} bohr, spacing {h} bohr")
print(f"potential amplitudes: {V_EVEN} and {V_POLAR} hartree")
print(f"grid points {len(v)}, occupied {N_OCC}, buffer {BUFFER}")
print(f"potential minimum, maximum: {v.min():.5f}, {v.max():.5f} hartree")
print(f"lowest eigenvalue: {lam[0]:.6f} hartree")
print(f"highest occupied: {lam[homo]:.6f} hartree")
print(f"lowest unoccupied: {lam[N_OCC]:.6f} hartree")
print(f"band gap: {gap:.6f} hartree = {gap * HARTREE_EV:.4f} eV")
print(f"highest eigenvalue: {lam[-1]:.5f}, ceiling b: {b:.5f} hartree")
print(f"fixed test cut a: {a:.6f} hartree")
print(f"theta of highest occupied: {th:.6f}, of lowest: "
      f"{theta(lam[0], a, b):.6f}")

# ---- Measured amplification of every eigencomponent
equal_mix = U.sum(axis=1)[:, None]
measured = {}
print("degree | gain highest occ. | gain lowest | max gain in [a,b]")
for m in (2, 5, 10, 20, 40, 80):
    gain = (U.T @ plain_filter(equal_mix, m, a, b, v, h))[:, 0]
    predicted = (-1) ** m * np.cosh(m * theta(lam[:K], a, b))
    # projection roundoff scales with the largest amplified component
    roundoff = 1e-9 + 1e-12 * np.abs(gain).max()
    assert np.all(np.abs(gain[:K] - predicted)
                  < 1e-8 * np.abs(predicted) + roundoff)
    assert np.abs(gain[K:]).max() <= 1 + roundoff
    measured[m] = abs(gain[homo])
    print(f"{m:4d} | {measured[m]:.5e} | {abs(gain[0]):.5e} | "
          f"{np.abs(gain[K:]).max():.6f}")
slope = np.log(measured[80] / measured[40]) / 40
assert abs(slope / th - 1) < 1e-4
assert abs(measured[2] - (1 + (2 * th) ** 2 / 2)) < 0.01
print(f"log-growth per degree, 40 to 80: {slope:.6f}")
print(f"quadratic estimate of gain at degree 2: {1 + 2 * th**2:.5f}")

# ---- Wrong bounds: ceiling too low, then cut inside the occupied band
b_bad = 0.9 * lam[-1]
gain = np.abs(U.T @ plain_filter(equal_mix, DEGREE, a, b_bad, v, h))[:, 0]
t_top = 1 + 2 * (lam[-1] - b_bad) / (b_bad - a)
assert abs(gain[-1] / np.cosh(DEGREE * np.arccosh(t_top)) - 1) < 1e-7
assert gain[-1] > 100 * gain[homo]
print(f"ceiling too low ({b_bad:.4f} hartree), degree {DEGREE}: top state "
      f"gain {gain[-1]:.3e}, highest occ. {gain[homo]:.3e}")
a_bad = (lam[0] + lam[homo]) / 2
gain = np.abs(U.T @ plain_filter(equal_mix, DEGREE, a_bad, b, v, h))[:, 0]
assert gain[homo] <= 1 + 1e-9
print(f"cut too low ({a_bad:.5f} hartree), degree {DEGREE}: highest occ. "
      f"gain {gain[homo]:.4f}")

# ---- Scaled recurrence: same filter up to a factor, never enlarging
unit = equal_mix / np.linalg.norm(equal_mix)
scaled = scaled_filter(unit, DEGREE, a, b, v.min(), v, h)
factor = (-1) ** DEGREE * np.cosh(DEGREE * theta(v.min(), a, b))
plain = plain_filter(unit, DEGREE, a, b, v, h)
assert np.abs(scaled - plain / factor).max() < 1e-10
assert np.linalg.norm(scaled) <= 1
LONG = 6000
with np.errstate(all="ignore"):
    long_plain = plain_filter(unit, LONG, a, b, v, h)
long_scaled = scaled_filter(unit, LONG, a, b, v.min(), v, h)
assert not np.all(np.isfinite(long_plain))
assert np.all(np.isfinite(long_scaled)) and np.linalg.norm(long_scaled) <= 1
print(f"degree {LONG}: plain filter finite: "
      f"{bool(np.all(np.isfinite(long_plain)))}, scaled filter finite: "
      f"{bool(np.all(np.isfinite(long_scaled)))}")

# ---- Adaptive solver against dense diagonalization and the error bound
rng = np.random.default_rng(7)
start = rng.standard_normal((len(v), K))
TOL = 1e-8
ritz, basis, history = filtered_iteration(start, DEGREE, b, v, h, TOL, 80)
assert history[-1][2] < TOL
W = (U[:, K:].T @ start) @ np.linalg.inv(U[:, :K].T @ start)
w_norm = np.linalg.norm(W[:, :N_OCC], 2)
print(f"starting contamination norm of occupied space: {w_norm:.3f}")
print("cycle | cut (hartree) | error highest occ. | bound | residual (hartree)")
contraction = 1.0
for cycle, (cut, value, residual) in enumerate(history, 1):
    assert cut >= lam[K - 1] - 1e-10
    contraction *= (np.cosh(DEGREE * theta(lam[K], cut, b))
                    / np.cosh(DEGREE * theta(lam[homo], cut, b)))
    bound = (lam[-1] - lam[homo]) * (w_norm * contraction) ** 2
    error = value - lam[homo]
    assert -1e-11 < error < bound + 1e-11  # slack is eigenvalue roundoff
    if cycle % 2 == 1 or cycle == len(history):
        print(f"{cycle:3d} | {cut:.5f} | {error:.2e} | {bound:.2e} | "
              f"{residual:.2e}")
energy_error = np.abs(ritz[:N_OCC] - lam[:N_OCC]).max()
density = 2 * (basis[:, :N_OCC] ** 2).sum(axis=1) / h
density_ref = 2 * (U[:, :N_OCC] ** 2).sum(axis=1) / h
density_error = np.abs(density - density_ref).max()
assert energy_error < 1e-10 and density_error < 1e-6
print(f"filter applications of H to one column: {len(history) * DEGREE * K}")
print(f"largest occupied-energy error: {energy_error:.1e} hartree")
print(f"largest density error: {density_error:.1e} per bohr")

# ---- Control without buffer columns, same number of cycles
_, _, bare = filtered_iteration(start[:, :N_OCC], DEGREE, b, v, h, TOL,
                                len(history))
assert bare[-1][2] > 100 * history[-1][2]
print(f"no buffer, {len(bare)} cycles: residual {bare[-1][2]:.2e} hartree, "
      f"energy error {bare[-1][1] - lam[homo]:.2e} hartree")

# ---- Degree needed for a target gain on two grids, found by counting
TARGET = 100.0


def counted_degree(vector, a, b, v, h):
    c, e = (a + b) / 2, (b - a) / 2
    old = vector[:, None]
    new = (apply_h(old, v, h) - c * old) / e
    m = 1
    while abs(vector @ new[:, 0]) < TARGET:
        old, new = new, 2 * (apply_h(new, v, h) - c * new) / e - old
        m += 1
    return m


h_fine = h / 2
v_fine = potential(h_fine)
lam_fine, U_fine = np.linalg.eigh(dense_hamiltonian(v_fine, h_fine))
b_fine = 2 / h_fine**2 + v_fine.max()
a_fine = (lam_fine[K - 1] + lam_fine[K]) / 2
degrees = []
for grid in ((lam, U, a, b, v, h),
             (lam_fine, U_fine, a_fine, b_fine, v_fine, h_fine)):
    ev, vec, cut, top, pot, step = grid
    counted = counted_degree(vec[:, homo], cut, top, pot, step)
    rule = int(np.ceil(np.arccosh(TARGET) / theta(ev[homo], cut, top)))
    assert counted == rule
    degrees.append(counted)
    print(f"spacing {step} bohr: degree for gain {TARGET:.0f}: {counted}")
assert abs(degrees[1] / degrees[0] - 2) < 0.1

# ---- Continuum limit from plane waves in each Bloch sector
orders = np.arange(-12, 13)
difference = orders[:, None] - orders[None, :]
v_pw = (-V_EVEN / 2 * (np.abs(difference) == 1)
        - 0.5j * V_POLAR * (difference == 2)
        + 0.5j * V_POLAR * (difference == -2))
bands = np.array([np.linalg.eigvalsh(
    np.diag((G * (orders + j / CELLS)) ** 2 / 2) + v_pw)[:2]
    for j in range(CELLS)])
sum_pw = 2 * bands[:, 0].sum()
gap_pw = bands[:, 1].min() - bands[:, 0].max()
err_coarse = 2 * lam[:N_OCC].sum() - sum_pw
err_fine = 2 * lam_fine[:N_OCC].sum() - sum_pw
assert abs(err_coarse / err_fine - 4) < 0.1
print(f"continuum band gap: {gap_pw:.6f} hartree")
print(f"grid error of gap at {h} bohr: {gap - gap_pw:.2e} hartree")
print(f"band-energy sum, continuum: {sum_pw:.6f} hartree")
print(f"its grid error at {h} and {h_fine} bohr: {err_coarse:.3e}, "
      f"{err_fine:.3e} hartree, ratio {err_coarse / err_fine:.3f}")
print("PASS")
```

It prints:

```
cells 12, cell length 6.0 bohr, spacing 0.25 bohr
potential amplitudes: 0.3 and 0.1 hartree
grid points 288, occupied 12, buffer 5
potential minimum, maximum: -0.34641, 0.34641 hartree
lowest eigenvalue: -0.076722 hartree
highest occupied: -0.034612 hartree
lowest unoccupied: 0.260801 hartree
band gap: 0.295413 hartree = 8.0386 eV
highest eigenvalue: 32.07672, ceiling b: 32.34641 hartree
fixed test cut a: 0.324893 hartree
theta of highest occupied: 0.211520, of lowest: 0.223517
degree | gain highest occ. | gain lowest | max gain in [a,b]
   2 | 1.09082e+00 | 1.10159e+00 | 0.999999
   5 | 1.61337e+00 | 1.69227e+00 | 0.999985
  10 | 4.20595e+00 | 4.72753e+00 | 0.999981
  20 | 3.43799e+01 | 4.36990e+01 | 0.999925
  40 | 2.36296e+03 | 3.81821e+03 | 0.999824
  80 | 1.11672e+07 | 2.91574e+07 | 0.999903
log-growth per degree, 40 to 80: 0.211520
quadratic estimate of gain at degree 2: 1.08948
ceiling too low (28.8691 hartree), degree 20: top state gain 2.621e+05, highest occ. 4.411e+01
cut too low (-0.05567 hartree), degree 20: highest occ. gain 0.5236
degree 6000: plain filter finite: False, scaled filter finite: True
starting contamination norm of occupied space: 45.656
cycle | cut (hartree) | error highest occ. | bound | residual (hartree)
  1 | 20.58928 | 5.33e-01 | 3.69e+04 | 5.21e-01
  3 | 0.42504 | 1.17e-04 | 7.23e+00 | 7.68e-03
  5 | 0.30463 | 2.18e-12 | 6.71e-06 | 1.01e-06
  7 | 0.30198 | 2.23e-15 | 8.32e-12 | 4.35e-10
filter applications of H to one column: 2380
largest occupied-energy error: 6.1e-15 hartree
largest density error: 3.2e-10 per bohr
no buffer, 7 cycles: residual 2.63e-03 hartree, energy error 2.24e-05 hartree
spacing 0.25 bohr: degree for gain 100: 26
spacing 0.125 bohr: degree for gain 100: 50
continuum band gap: 0.295533 hartree
grid error of gap at 0.25 bohr: -1.20e-04 hartree
band-energy sum, continuum: -1.356880 hartree
its grid error at 0.25 and 0.125 bohr: -1.075e-02, -2.676e-03 hartree, ratio 4.016
PASS
```
